# Debugging a numerical check: Two derivations of the zero-temperature Ambegaokar–Baratoff relation for identical electrodes

```python
# Result under test: I_c R_N = pi*Delta/(2e) for a weak tunnel junction between
# identical BCS electrodes at T = 0.  I_c: maximum supercurrent, R_N: normal
# resistance, Delta: gap, E_J: Josephson energy, phi: phase(left)-phase(right).
# Lattice tests use e = hbar = chain hopping = 1; tau is the weak-link hopping.
# The device example uses meV, ohm, um^2, fF and SI constants.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

pi = np.pi


def chain_levels(sites):
    k = pi * np.arange(1, sites + 1) / (sites + 1)
    return -2 * np.cos(k), 2 / (sites + 1) * np.sin(k) ** 2


def second_order_energy(sites, gap, tau):
    """Josephson energy from the explicit sum over pairs of chain levels."""
    xi, weight = chain_levels(sites)
    energy = np.sqrt(xi ** 2 + gap ** 2)
    amplitude = weight / energy
    total = 0.0
    for a, e_left in zip(amplitude, energy):
        total += a * np.sum(amplitude / (e_left + energy))
    return tau ** 2 * gap ** 2 * total


def coupled_chains(sites, gap, tau, phi):
    """Ground energy and particle current into the left chain, all orders."""
    n = 2 * sites
    hop = np.zeros((n, n), complex)
    for j in range(n - 1):
        hop[j, j + 1] = hop[j + 1, j] = -tau if j == sites - 1 else -1.0
    pair = np.diag(np.r_[np.full(sites, gap * np.exp(1j * phi)),
                         np.full(sites, gap + 0j)])
    matrix = np.block([[hop, pair], [pair.conj().T, -hop]])
    values, vectors = np.linalg.eigh(matrix)
    filled = vectors[:, values < 0]
    rho = np.sum(filled[sites - 1].conj() * filled[sites])
    return -0.5 * np.sum(np.abs(values)), -4 * tau * rho.imag


def transmission(tau):
    """Normal transmission at the band centre by matching plane waves."""
    w = np.exp(0.5j * pi)
    system = np.array([[w, tau * w], [tau, w ** 2]])
    reflected, passed = np.linalg.solve(system, np.array([-1 / w, -tau]))
    assert abs(abs(reflected) ** 2 + abs(passed) ** 2 - 1) < 1e-12
    return abs(passed) ** 2


# Energy, phase dependence and current of the exactly diagonalized lattice
sites, gap, tau = 100, 0.2, 0.02
ej_sum = second_order_energy(sites, gap, tau)
e_zero = coupled_chains(sites, gap, tau, 0.0)[0]
e_pi = coupled_chains(sites, gap, tau, pi)[0]
e_third = coupled_chains(sites, gap, tau, pi / 3)[0]
ej_exact = (e_pi - e_zero) / 2
assert abs(ej_exact / ej_sum - 1) < 3e-3       # remainder is of order tau^2
assert abs((e_third - e_zero) / (ej_sum * 0.5) - 1) < 3e-3
step = 0.01
slope = (coupled_chains(sites, gap, tau, pi / 2 + step)[0]
         - coupled_chains(sites, gap, tau, pi / 2 - step)[0]) / (2 * step)
link_current = coupled_chains(sites, gap, tau, pi / 2)[1]
assert abs(link_current / (2 * slope) - 1) < 1e-3
assert abs(link_current / (2 * ej_sum) - 1) < 3e-3

# Double integral over normal-state energies, in units of the gap
def inner(x):
    e1 = np.sqrt(1 + x * x)
    return quad(lambda y: 1 / (e1 * np.sqrt(1 + y * y)
                * (e1 + np.sqrt(1 + y * y))), 0, np.inf, limit=200)[0]


double_integral = 4 * quad(inner, 0, np.inf, limit=200)[0]
assert abs(double_integral / pi ** 2 - 1) < 1e-5

# Golden-rule conductance against wave matching (unit e^2/hbar)
xi, weight = chain_levels(2001)
mid = 1000
surface_density = weight[mid] / ((xi[mid + 1] - xi[mid - 1]) / 2)
golden_rule = 4 * pi * tau ** 2 * surface_density ** 2
landauer = transmission(tau) / pi
assert abs(golden_rule / landauer - 1) < 2e-3

# Approach to the final law when the gap becomes small against the band
lattice_ratios = []
for small_gap, length in ((0.04, 500), (0.01, 2000), (0.0025, 6000)):
    product = 2 * second_order_energy(length, small_gap, tau) / landauer
    lattice_ratios.append(product / (pi * small_gap / 2))
deviation = np.abs(1 - np.array(lattice_ratios))
assert deviation[0] > 2.5 * deviation[1] > 6.25 * deviation[2]
assert deviation[2] < 0.02


# All orders in transparency, wide band, gap = 1
def log_det(omega, phi, tau):
    omega = np.asarray(omega)
    root = np.sqrt(omega ** 2 + 1)

    def surface(phase):
        g = np.zeros(omega.shape + (2, 2), complex)
        g[..., 0, 0] = g[..., 1, 1] = -1j * omega / root
        g[..., 0, 1] = -np.exp(1j * phase) / root
        g[..., 1, 0] = -np.exp(-1j * phase) / root
        return g
    v = -tau * np.diag([1.0, -1.0])
    m = np.eye(2) - v @ surface(0.0) @ v @ surface(phi)
    return np.log(np.abs(np.linalg.det(m)))


theta = (np.arange(400) + 0.5) * pi / 400 - pi / 2


def wide_band_energy(phi, tau):
    omega = np.tan(theta)
    change = log_det(omega, phi, tau) - log_det(omega, 0.0, tau)
    return -np.sum(change / np.cos(theta) ** 2) / 800


def wide_band_critical(tau):
    h = 1e-3
    def negative_current(p):
        return -(wide_band_energy(p + h, tau)
                 - wide_band_energy(p - h, tau)) / h
    return -minimize_scalar(negative_current, bounds=(0.5, 3.1),
                            method="bounded", options={"xatol": 1e-7}).fun


d_high, d_low = transmission(0.5), transmission(0.05)
ic_high, ic_low = wide_band_critical(0.5), wide_band_critical(0.05)
assert abs(ic_high / (1 - np.sqrt(1 - d_high)) - 1) < 1e-4
excess_high = 2 * ic_high / d_high - 1
excess_low = 2 * ic_low / d_low - 1
assert abs(excess_low / (d_low / 4) - 1) < 0.03

# Finite temperature at fixed gap: discrete frequency sum
kt_test = 0.3
freq = (2 * np.arange(200000) + 1) * pi * kt_test
free_change = -2 * kt_test * np.sum(log_det(freq, pi, 0.05)
                                    - log_det(freq, 0.0, 0.05))
thermal_ratio = free_change / wide_band_energy(pi, 0.05)
thermal_formula = np.tanh(1 / (2 * kt_test))
assert abs(thermal_ratio / thermal_formula - 1) < 0.01

# Device example: rough, round input values
gap_mev, area, specific_r = 0.20, 4.0, 1000.0
specific_c, temperature = 50.0, 0.020
cutoff_mev, k_fermi, wait = 35.0, 17.0, 1e-3
e, hbar, kb = const.e, const.hbar, const.k
r_n = specific_r / area
tunnel_strength = hbar / (4 * pi * e ** 2 * r_n)
ej = tunnel_strength * double_integral * gap_mev
ic = 2 * e / hbar * ej * 1e-3 * e
product_mv = ic * r_n * 1e3
assert abs(product_mv / (pi * gap_mev / 2) - 1) < 1e-5

# Transparency if all transverse channels are equal
channels = k_fermi ** 2 * area * 1e6 / (4 * pi)
d_device = const.h / (2 * e ** 2) / (r_n * channels)
kt = kb * temperature / e * 1e3
thermal_loss = 2 / (np.exp(gap_mev / kt) + 1)

# Sharp pairing cutoff: frequency integral and direct double integral
cut = cutoff_mev / gap_mev
kept_frequency = quad(lambda a: (2 / pi * np.arctan(cut * np.cos(a))) ** 2 / pi,
                      -pi / 2, pi / 2, limit=200)[0]
nodes, gl_weight = np.polynomial.legendre.leggauss(200)
x_max = np.arcsinh(cut)
c = np.cosh(nodes * x_max)
kept_double = x_max ** 2 / pi ** 2 * np.sum(
    np.outer(gl_weight, gl_weight) / (c[:, None] + c[None, :]))
assert abs(kept_frequency - kept_double) < 1e-6

# Zero-point phase motion at zero bias, in the Cooper-pair number basis
capacitance = specific_c * area
ec = e / (2 * capacitance * 1e-15) * 1e3
number = np.arange(-60, 61)
shift = np.eye(121, k=1) + np.eye(121, k=-1)
ground = np.linalg.eigh(np.diag(4 * ec * number ** 2.0) - ej / 2 * shift)[1][:, 0]
mean_cos = ground @ (shift / 2) @ ground
phase_variance = np.sqrt(2 * ec / ej)
assert abs((1 - mean_cos) / (phase_variance / 2) - 1) < 0.03
plasma = np.sqrt(8 * ec * ej)


# Escape from the undamped tilted washboard at bias (1-s)*I_c.  The rate omits
# the fluctuation prefactor, which would move the 1 ms switching point from
# about 9% to 11% below I_c.  Damping by real leads moves it closer to I_c and
# lowers the thermal-quantum crossover.
def escape(s):
    bias = 1 - s
    start = np.arcsin(bias)
    def height(p):
        return ej * (np.cos(start) - np.cos(p) - bias * (p - start))
    end = brentq(height, pi - start, start + 2 * pi)
    action = quad(lambda p: np.sqrt(max(height(p), 0.0) / ec),
                  start, end, limit=200)[0]
    quantum = plasma * (1 - bias ** 2) ** 0.25
    return action, quantum, height(pi - start)


action, quantum, barrier = escape(1e-3)
assert abs(action / (7.2 * barrier / quantum) - 1) < 0.02


def log_escapes(s):
    action, quantum, _ = escape(s)
    return np.log(quantum * 1e-3 * e / const.h * wait) - action


early = brentq(log_escapes, 1e-3, 0.5)
action, quantum, barrier = escape(early)
crossover = quantum * 1e-3 * e / (2 * pi * kb)
assert crossover > temperature

print("TESTS (lattice units: hopping = e = hbar = 1)")
print(f"chain sites per side {sites}, gap {gap}, link hopping {tau}")
print(f"E_J, second-order sum: {ej_sum:.6e} hopping")
print(f"E_J, diagonalization: {ej_exact:.6e} hopping")
print(f"link current at phi=pi/2: {link_current:.6e} hopping/hbar")
print(f"2 dE/dphi at phi=pi/2: {2 * slope:.6e} hopping/hbar")
print(f"double integral: {double_integral:.6f}; pi^2: {pi ** 2:.6f}")
print(f"conductance, golden rule: {golden_rule:.6e} e^2/hbar")
print(f"conductance, wave matching: {landauer:.6e} e^2/hbar")
for g, ratio in zip((0.04, 0.01, 0.0025), lattice_ratios):
    print(f"I_c R_N/(pi gap/2e), gap/hopping {g}: {ratio:.4f}")
print(f"transmission {d_high:.4f}: relative I_c R_N excess {excess_high:.4f}")
print(f"transmission {d_low:.5f}: relative excess {excess_low:.6f}")
print(f"one quarter of that transmission: {d_low / 4:.6f}")
print(f"E_J(T)/E_J(0) at kT = {kt_test} gap, sum: {thermal_ratio:.4f}")
print(f"same, tanh formula: {thermal_formula:.4f}")
print("DEVICE INPUTS (rough, round)")
print(f"gap: {gap_mev:.2f} meV; area: {area:.1f} um^2")
print(f"specific resistance: {specific_r:.0f} ohm um^2")
print(f"specific capacitance: {specific_c:.0f} fF/um^2")
print(f"temperature: {temperature * 1e3:.0f} mK")
print(f"pairing cutoff: {cutoff_mev:.0f} meV; k_F: {k_fermi:.0f} 1/nm")
print("DEVICE RESULTS")
print(f"normal resistance: {r_n:.1f} ohm")
print(f"N^2|T|^2: {tunnel_strength:.4f} (dimensionless)")
print(f"Josephson energy: {ej:.4f} meV")
print(f"critical current: {ic * 1e6:.4f} uA")
print(f"critical current density: {ic / (area * 1e-8):.2f} A/cm^2")
print(f"I_c R_N: {product_mv:.4f} mV")
print(f"gap voltage 2 Delta/e: {2 * gap_mev:.2f} mV")
print("NEGLECTED EFFECTS")
print(f"channels: {channels:.2e}; mean transmission: {d_device:.2e}")
print(f"relative transparency correction if all channels are equal: {d_device / 4:.2e}")
print(f"kT: {kt:.5f} meV; relative thermal loss: {thermal_loss:.1e}")
print(f"sharp-cutoff loss of I_c: {100 * (1 - kept_double):.2f} %")
print(f"capacitance: {capacitance:.0f} fF; e^2/2C: {ec * 1e3:.4f} ueV")
print(f"plasma quantum: {plasma * 1e3:.2f} ueV")
print(f"plasma quantum/(2 Delta): {plasma / (2 * gap_mev):.3f}")
print(f"zero-point phase variance: {phase_variance:.5f} rad^2")
print(f"zero-point loss of <cos phi>: {100 * (1 - mean_cos):.2f} %")
print(f"waiting time for escape: {wait * 1e3:.1f} ms")
print(f"early switching below I_c (undamped, no prefactor): {100 * early:.1f} %")
print(f"estimated switching current: {ic * (1 - early) * 1e6:.3f} uA")
print(f"tunnelling exponent there: {action:.2f}")
print(f"barrier/plasma quantum there: {barrier / quantum:.2f}")
print(f"thermal-quantum crossover there (undamped): {crossover * 1e3:.0f} mK")
print("PASS")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 78, in <module>
    assert abs(double_integral / pi ** 2 - 1) < 1e-5
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the program's numerical quadrature of the double energy integral, not in the physics. The nested infinite-range integrals used a default absolute error limit, which is too coarse for the small inner integral at large energies, and the outer change of variable magnified that error. The same integrand is now summed on a logarithmic energy grid that resolves both small and large energies. The tested quantity is unchanged, its tolerance is tightened from 1e-5 to 1e-9, and no other test is altered.

Diff:

```diff
@@ -68,13 +68,13 @@
 assert abs(link_current / (2 * ej_sum) - 1) < 3e-3
 
-# Double integral over normal-state energies, in units of the gap
-def inner(x):
-    e1 = np.sqrt(1 + x * x)
-    return quad(lambda y: 1 / (e1 * np.sqrt(1 + y * y)
-                * (e1 + np.sqrt(1 + y * y))), 0, np.inf, limit=200)[0]
-
-
-double_integral = 4 * quad(inner, 0, np.inf, limit=200)[0]
-assert abs(double_integral / pi ** 2 - 1) < 1e-5
+# Double integral over normal-state energies, in units of the gap.  A grid
+# uniform in log(energy) resolves both the gap scale and the slow tails.
+log_step = 0.1
+grid = np.exp(np.arange(-30, 30 + log_step / 2, log_step))
+grid_energy = np.sqrt(1 + grid ** 2)
+grid_weight = log_step * grid / grid_energy
+double_integral = 4 * np.sum(np.outer(grid_weight, grid_weight)
+                             / (grid_energy[:, None] + grid_energy[None, :]))
+assert abs(double_integral / pi ** 2 - 1) < 1e-9
 
 # Golden-rule conductance against wave matching (unit e^2/hbar)
```

After the repair:

```
TESTS (lattice units: hopping = e = hbar = 1)
chain sites per side 100, gap 0.2, link hopping 0.02
E_J, second-order sum: 5.251750e-05 hopping
E_J, diagonalization: 5.250657e-05 hopping
link current at phi=pi/2: 1.050131e-04 hopping/hbar
2 dE/dphi at phi=pi/2: 1.050114e-04 hopping/hbar
double integral: 9.869604; pi^2: 9.869604
conductance, golden rule: 5.092962e-04 e^2/hbar
conductance, wave matching: 5.088886e-04 e^2/hbar
I_c R_N/(pi gap/2e), gap/hopping 0.04: 0.8912
I_c R_N/(pi gap/2e), gap/hopping 0.01: 0.9646
I_c R_N/(pi gap/2e), gap/hopping 0.0025: 0.9895
transmission 0.6400: relative I_c R_N excess 0.2500
transmission 0.00995: relative excess 0.002500
one quarter of that transmission: 0.002488
E_J(T)/E_J(0) at kT = 0.3 gap, sum: 0.9306
same, tanh formula: 0.9311
DEVICE INPUTS (rough, round)
gap: 0.20 meV; area: 4.0 um^2
specific resistance: 1000 ohm um^2
specific capacitance: 50 fF/um^2
temperature: 20 mK
pairing cutoff: 35 meV; k_F: 17 1/nm
DEVICE RESULTS
normal resistance: 250.0 ohm
N^2|T|^2: 1.3077 (dimensionless)
Josephson energy: 2.5813 meV
critical current: 1.2566 uA
critical current density: 31.42 A/cm^2
I_c R_N: 0.3142 mV
gap voltage 2 Delta/e: 0.40 mV
NEGLECTED EFFECTS
channels: 9.20e+07; mean transmission: 5.61e-07
relative transparency correction if all channels are equal: 1.40e-07
kT: 0.00172 meV; relative thermal loss: 8.0e-51
sharp-cutoff loss of I_c: 2.86 %
capacitance: 200 fF; e^2/2C: 0.4005 ueV
plasma quantum: 90.95 ueV
plasma quantum/(2 Delta): 0.227
zero-point phase variance: 0.01762 rad^2
zero-point loss of <cos phi>: 0.88 %
waiting time for escape: 1.0 ms
early switching below I_c (undamped, no prefactor): 9.1 %
estimated switching current: 1.142 uA
tunnelling exponent there: 16.47
barrier/plasma quantum there: 2.29
thermal-quantum crossover there (undamped): 108 mK
PASS
```
